# The oxygen chemical potential from the partition functions of O2

## The problem

A gate oxide on silicon is annealed at $T=1000$ K in oxygen at $p=1$ atm. To find how readily it loses oxygen, one needs the chemical potential $\mu_O$ of an oxygen atom in equilibrium with the gas. Let $H_0$ be the enthalpy per O2 molecule at zero temperature, and define

$$\Delta\mu_O(T,p)=\mu_O(T,p)-\tfrac12 H_0 .$$

Find $\Delta\mu_O$ from the translational, rotational, vibrational and spin states of the molecule. Then find it at an oxygen pressure of $10^{-3}$ Torr and the same temperature.

The gas is ideal and consists of $^{16}$O$_2$ in its electronic ground state, a spin triplet. The atomic mass is 15.9949 u. The bond length $r_e=1.2188$ Å and the harmonic wavenumber 1555.5 cm$^{-1}$ come from an unrestricted PBE calculation in the def2-TZVP basis. The last digits of both numbers are not converged. A finer fit of the energy curve near the minimum moves the wavenumber by about 0.4 cm$^{-1}$. The larger def2-QZVP basis shortens the bond by about 0.0005 Å and lowers the wavenumber by about 3 cm$^{-1}$, which changes $\Delta\mu_O$ by less than 0.1 meV. This is an approximate level of theory, and the sensitivity of the answer to both numbers is examined below.

The reference $H_0$ belongs to an isolated molecule, not to liquid or solid oxygen. It is the energy of the vibrational ground level of the rotationless molecule, so it contains the zero-point energy.

## A tempting solution

Two oxygen atoms make one molecule, so $\mu_O=\mu_{O_2}/2$. For an ideal gas $\mu_{O_2}=-kT\ln(q/N)$, where $q$ is the partition function of one molecule and $N$ the number of molecules. The factors of $q/N$ seem to be the following.

- Translation gives $kT/(p\Lambda^3)$, with $\Lambda=h/\sqrt{2\pi mkT}$ and $m$ the molecular mass. Its logarithm is 18.8026.
- Rotation gives $T/(2\theta)$, where $\theta$ is the rotational temperature and the 2 is the symmetry number. Its logarithm is 5.5009.
- Vibration gives the oscillator function $1/[2\sinh(x/2)]$, with $x=\hbar\omega/kT=2.2380$. Its logarithm is $-1.0062$.
- The electronic state has no orbital degeneracy, and the next one lies about 1 eV higher, so the electronic factor is set to 1.

The logarithms add up to 23.2973. With $kT=0.086173$ eV,

$$\Delta\mu_O\overset{?}{=}-\tfrac12(0.086173\ \text{eV})(23.2973)=-1.004\ \text{eV}.$$

## Where it fails

The first fault shows in the limit $T\to0$. There $\Delta\mu_O$ must vanish, because $\mu_{O_2}$ is the enthalpy per molecule minus $T$ times the entropy per molecule. The first tends to $H_0$, apart from a rotational offset of less than 0.4 meV per molecule that is discussed near the end, and the second product tends to zero. In the tempting expression the translational and rotational terms behave as $T\ln T$ and do vanish. The vibrational term does not. For $x\gg1$ we have $2\sinh(x/2)\to e^{x/2}$, so that

$$-\frac{kT}{2}\ln\frac{1}{2\sinh(x/2)}\;\to\;\frac{kT}{2}\,\frac{x}{2}=\frac{\hbar\omega}{4}.$$

This is half of the molecule's zero-point energy $\hbar\omega/2$. The function $1/[2\sinh(x/2)]$ measures energy from the bottom of the potential well, whereas $H_0$ already includes the zero-point energy. It has been counted twice, at a cost of $+0.0482$ eV.

The second fault is one of counting. A state without orbital degeneracy can still have spin degeneracy. A triplet has three spin states, and at 1000 K all three are populated almost equally. Leaving out the factor 3 costs $+\tfrac12kT\ln3=+0.0473$ eV.

Both errors have the same sign, so together they make the result too high by 0.0955 eV.

## The right solution

### From the gas to the atom

Let the oxide exchange oxygen with the gas at fixed $T$ and $p$. If $dN$ molecules enter the gas, the oxide loses $2\,dN$ atoms, and the Gibbs energy changes by

$$dG=\mu_{O_2}\,dN-2\mu_O\,dN .$$

In equilibrium $dG=0$ for either sign of $dN$, hence $\mu_O=\tfrac12\mu_{O_2}$.

For $N$ identical molecules in a dilute gas $Z=q^N/N!$. With $F=-kT\ln Z$ and Stirling's formula $\ln N!\approx N\ln N-N$,

$$F=-kT\,(N\ln q-N\ln N+N).$$

The derivative at fixed $T$ and $V$ is

$$\mu_{O_2}=\left(\frac{\partial F}{\partial N}\right)_{T,V}=-kT\,(\ln q-\ln N-1+1)=-kT\ln\frac qN .$$

No separate $pV$ term is to be added. The derivative of $F$ at fixed volume and that of $G$ at fixed pressure are the same $\mu$.

### Translation

In one dimension, a box of length $L$ has the levels $h^2n^2/(8mL^2)$ with $n=1,2,\dots$ Put $a=h^2/(8mL^2kT)$. Since $\Lambda^2=h^2/(2\pi mkT)$, this is $a=\pi\Lambda^2/(4L^2)$. For small $a$ the sum equals the integral from zero less half the term at $n=0$:

$$\sum_{n=1}^{\infty}e^{-an^2}\approx\frac12\sqrt{\frac{\pi}{a}}-\frac12=\frac L\Lambda-\frac12 .$$

For $L=1$ µm at 1000 K, explicit summation gives 102448.060, while $L/\Lambda=102448.560$. The difference is the expected one half, which is negligible in a macroscopic vessel. Three directions give $q_{tr}=V/\Lambda^3$, and the gas law $V=NkT/p$ turns this into

$$\frac{q_{tr}}{N}=\frac{kT}{p\Lambda^3}.$$

With $m=5.31203\times10^{-26}$ kg one finds $\Lambda=9.7610\times10^{-12}$ m. At $p=101325$ Pa the factor is $1.465\times10^8$.

### Rotation

A rigid rotor with moment of inertia $I=(m/4)r_e^2$, where $m/4$ is the reduced mass, has the levels

$$E_N=k\theta N(N+1),\qquad \theta=\frac{\hbar^2}{2Ik}=2.0416\ \text{K},$$

each with $2N+1$ orientations. From here on $N$ is the rotational quantum number.

Not every $N$ is allowed. The $^{16}$O nuclei have spin zero and are bosons, so the total wavefunction must stay unchanged when they are exchanged. The exchange reverses the molecular axis, which multiplies the rotational function by $(-1)^N$. In the frame of the molecule it also acts on the electronic state as a half-turn about an axis perpendicular to the bond.

To find the electronic sign, let the bond lie along $z$ and turn about $x$, so that $(x,y,z)\to(x,-y,-z)$. A doubly occupied orbital that changes by a factor $\pm1$ contributes the square of that factor, which is $+1$. The two unpaired electrons occupy the antibonding orbitals $\pi_x^*\sim x f(z)$ and $\pi_y^*\sim y f(z)$, where $f$ is odd in $z$. The first changes sign. The second has two sign changes and stays as it is. The product is $-1$, and the determinant of the computed PBE orbitals gives $-1.0000$.

The total sign is therefore $-(-1)^N$, and it equals $+1$ for odd $N$. With $\alpha=\theta/T$ and $N=2j+1$, the sum to evaluate is

$$q_{rot}=\sum_{j=0}^\infty f(2j+1),\qquad f(N)=(2N+1)e^{-\alpha N(N+1)} .$$

The Euler–Maclaurin formula replaces it by an integral, half the first term, and minus one twelfth of the first derivative with respect to $j$:

$$q_{rot}\approx\frac{e^{-2\alpha}}{2\alpha}+\frac{f(1)}2-\frac{2f'(1)}{12}.$$

For small $\alpha$ the three terms are $\frac1{2\alpha}-1$, $\frac32$ and $-\frac13$, up to corrections of order $\alpha$. Thus

$$q_{rot}=\frac{T}{2\theta}+\frac16+O(\alpha)=\frac{T}{2\theta}\left[1+\frac{\theta}{3T}+\dots\right].$$

At 1000 K, $T/(2\theta)=244.900$. The explicit sum over odd $N$ is 245.0668, in agreement with the added $1/6$. The sum over even $N$ has the same value to the digits shown, which is why a symmetry number of 2 does the work of the selection rule here. Near $T\sim\theta$ this replacement fails. Forgetting the 2 would shift $\Delta\mu_O$ by $-0.0299$ eV.

### Spin

The electronic spin $S=1$ combines with $N\ge1$ to give $J=N-1,\,N,\,N+1$. These levels contain

$$(2N-1)+(2N+1)+(2N+3)=3(2N+1)$$

states. When their small splitting is neglected against $kT$, the spin contributes a factor 3.

### Vibration

Measured from the vibrational ground level, the energies are $v\hbar\omega$ with $v=0,1,2,\dots$ The sum is a geometric series:

$$q_{vib}=\sum_{v=0}^{\infty}e^{-vx}=\frac1{1-e^{-x}} .$$

For $\hbar\omega=0.19286$ eV it is 1.1194 at 1000 K. As $T\to0$ it tends to 1, so its contribution to $\Delta\mu_O$ vanishes, as the definition requires.

### The result at 1 atm

Putting the factors together gives

$$\boxed{\;\Delta\mu_O=-\frac{kT}{2}\ln\left[\frac{kT}{p\Lambda^3}\;\frac{T}{2\theta}\;\frac{1}{1-e^{-\hbar\omega/kT}}\;3\right]\;}$$

At 1000 K and 1 atm the contributions are:

| Motion | Logarithm | Share (eV) |
|---|---|---|
| translation | 18.8026 | −0.8101 |
| rotation | 5.5009 | −0.2370 |
| vibration | 0.1128 | −0.0049 |
| spin | 1.0986 | −0.0473 |

The logarithms add up to 25.5149, and

$$\Delta\mu_O=-\tfrac12(0.086173\ \text{eV})(25.5149)=-1.099\ \text{eV}\approx-1.10\ \text{eV},$$

or $-106$ kJ per mole of oxygen atoms.

## What the number means

Write $h$ for the enthalpy per molecule above $H_0$ and $s$ for the entropy per molecule. Then

$$\Delta\mu_O=\tfrac12(h-Ts),\qquad \left(\frac{\partial\Delta\mu_O}{\partial T}\right)_p=-\frac s2 .$$

Eliminating $s$ gives $h=2(\Delta\mu_O-T\,\partial\Delta\mu_O/\partial T)$. In the boxed formula the bracket contains $T^{5/2}$ from translation, because $\Lambda^{-3}\propto T^{3/2}$, and $T$ from rotation. Its logarithm is therefore $\tfrac72\ln T+\ln q_{vib}$ plus a constant. Differentiation gives

$$h=kT^2\frac{\partial}{\partial T}\left(\tfrac72\ln T+\ln q_{vib}\right)=\tfrac72kT+\frac{\hbar\omega}{e^x-1}.$$

Since $1/(e^x-1)=q_{vib}-1=0.1194$, half the enthalpy at 1000 K is $0.1508+0.0115=0.162$ eV. This positive term is outweighed by $\tfrac12Ts\approx1.26$ eV. An oxygen atom has a low chemical potential in the hot gas because of entropy, most of it translational.

For $kT\ll\hbar\omega$ the vibration is frozen and $q_{vib}\to1$. At 300 K and 1 atm the formula gives $-0.274$ eV, at 600 K $-0.611$ eV, and at 1300 K $-1.485$ eV. The curve steepens because the entropy grows with temperature. Around 1000 K its slope is $-1.26$ meV/K, so an error of 10 K in the furnace temperature matters more than any neglected property of the gas estimated below.

## The result at low pressure

At fixed temperature, pressure enters the bracket through $1/p$ alone. Subtracting the formula at $p_0$ from that at $p$ leaves

$$\Delta\mu_O(T,p)=\Delta\mu_O(T,p_0)+\frac{kT}{2}\ln\frac p{p_0}.$$

The sign is positive, since compressing the gas raises its chemical potential. The factor one half appears because a molecule supplies two atoms. For $p=10^{-3}$ Torr $=0.13332$ Pa and $p_0=101325$ Pa the added term is $-0.583$ eV, so

$$\Delta\mu_O(1000\ \text{K},10^{-3}\ \text{Torr})=-1.683\ \text{eV}.$$

Each factor of ten in pressure is worth $\tfrac12kT\ln10\approx0.10$ eV at this temperature. In a gas mixture $p$ is the partial pressure of O2, not the total pressure.

## A test without the rigid rotor and harmonic bond

The formula treats rotation and vibration as independent. To test this, the PBE energy was computed at seven bond lengths from 1.02 to 1.50 Å and interpolated. At an eighth point, 1.22 Å, which was not used in the interpolation, the error was 0.03 meV. It may be several times larger near the ends of the range. The radial Schrödinger equation was then solved on this curve for odd $N$ up to 131, and the Boltzmann factors of the levels were summed directly. Translation and the threefold spin count were kept as above.

The level sum gives $-1.1000$ eV at 1000 K and 1 atm, against $-1.0994$ eV from the formula. The shift of $-0.6$ meV contains anharmonicity, stretching of the rotating bond and the small rotor correction. About a quarter of it comes from the lowest vibrational spacing, which is 1535.9 cm$^{-1}$ on the computed curve (about 3 cm$^{-1}$ less in the def2-QZVP basis) instead of 1555.5 cm$^{-1}$. At 1300 K the shift has grown to $-1.0$ meV.

The populations of these levels, together with the translational part, give a molar entropy of 243.7 J/(mol K). The temperature slope of the formula gives 243.5 J/(mol K).

## How far the gas model can be trusted

The input from PBE matters little. A bond 1% shorter raises $\Delta\mu_O$ by 0.9 meV, and a frequency 2% higher raises it by 0.2 meV. The binding energy of the molecule does not enter $\Delta\mu_O$.

The other approximations, for 1000 K and 1 atm, have these sizes:

- The lowest allowed rotational level is $N=1$, not the fictitious $N=0$. Without spin splitting it lies $2k\theta$ higher, so taking it as the reference changes $\Delta\mu_O$ by about $-0.18$ meV. The spin splitting of this level is of similar size and can largely cancel that shift.
- The spin splitting, roughly 4 cm$^{-1}$, matters by at most about 0.25 meV.
- The excited singlet at roughly 1 eV contributes about $-3\times10^{-4}$ meV.
- Non-ideality, with a rough second virial coefficient of 20 cm$^3$/mol, contributes about 0.01 meV.
- With a rough bond energy of 5.1 eV, the equilibrium pressure of free atoms is about $2\times10^{-10}$ of the O2 pressure.
- The degeneracy parameter $p\Lambda^3/kT$ is $7\times10^{-9}$, so quantum statistics of the translational motion can be ignored.

The value $-1.10$ eV is therefore secure to the two decimals given. The formula loses its basis when the gas condenses or when $T$ approaches $\theta$. If dissociation becomes appreciable, $p$ must be the partial pressure of the remaining O2, not the total pressure.

## Use in a vacancy calculation

Let $E_{def}$ and $E_{perf}$ be the energies of the oxide with and without a neutral oxygen vacancy. The removed atom goes to the gas, so the formation energy is

$$E_f=E_{def}-E_{perf}+\mu_O .$$

An electronic-structure calculation usually supplies the electronic energy $E_{el}$ of O2 at the bottom of the well. Then $H_0\approx E_{el}+\hbar\omega/2$ in the harmonic approximation, and

$$\mu_O\approx\tfrac12E_{el}+\tfrac14\hbar\omega+\Delta\mu_O .$$

The term $\hbar\omega/4$ that was wrong in the tempting solution has its proper place here. One may add it explicitly or use $1/[2\sinh(x/2)]$ with $E_{el}/2$ as the reference, but not both. An error of PBE in the energy of O2 relative to the oxide enters $E_f$ through $E_{el}$, even though it does not affect $\Delta\mu_O$.

For dilute neutral vacancies in equilibrium the concentration is proportional to $e^{-E_f/kT}$. Compared with $\Delta\mu_O=0$ at the same temperature and with the same solid energies, the gas multiplies it by

$$e^{-\Delta\mu_O/kT}=3.5\times10^5\ \text{at 1 atm},\qquad 3.0\times10^8\ \text{at }10^{-3}\ \text{Torr}.$$

The ratio of the two is about 870, the square root of the pressure ratio, as the pressure law demands. The tempting value $-1.004$ eV would make the concentration at 1 atm too small by a factor $e^{0.0955/0.0862}\approx3$.

Two assumptions need care when these factors are applied to a gate oxide on silicon. First, the oxide has vibrations of its own. If a vacancy removes three modes of roughly 50 meV and leaves the others unchanged, $E_f$ rises by about 0.14 eV, which lowers the concentration to about one fifth. This exceeds every gas correction listed above. The sign holds only for soft modes: at 1000 K, three equal modes above about 83 meV would lower $E_f$ instead. In SiO2 some Si–O stretching modes lie well above this limit, at roughly 130 meV. Stiff and soft modes then contribute with opposite signs, so the actual modes of the oxide must be computed to find the size and sign of the total. Second, a short anneal may not bring the film into equilibrium with the gas, and silicon or a metal gate may take up oxygen. The local $\mu_O$ is then no longer set by the furnace pressure. Where SiO2 is in equilibrium with silicon at 1000 K, $\mu_O$ lies roughly 3.8 eV below its value in O2 at 1 atm, so the factors above do not apply at such an interface. Each factor of ten between the furnace pressure and the O2 pressure that would correspond to the local $\mu_O$ moves $E_f$ by 0.10 eV at 1000 K. For charged vacancies the Fermi level enters as well, and the factors above hold if it is kept fixed.

The numerical output below lists the main computed values. Numbers introduced in the text as rough are estimates, not results of the calculation.

## Values computed for the example and the checks

```
Mass of 16O (input): 15.9949 u
Mass of O2: 5.31203e-26 kg
PBE bond length: 1.2188 angstrom
PBE harmonic wavenumber: 1555.5 cm^-1
PBE 0-1 spacing, anharmonic: 1535.9 cm^-1
Vibrational quantum: 0.19286 eV
Error of curve at unused point: 0.0270 meV
Half-turn sign of electronic state: -1.0000
Rotational temperature theta: 2.0416 K
Vibrational temperature: 2238.0 K
Temperature: 1000 K; pressure: 101325 Pa
kT: 0.086173 eV
Thermal wavelength: 9.7610e-12 m
Box sum, L = 1 um: 102448.060; L/Lam: 102448.560
Rotor sums odd, even: 245.0668, 245.0668
Factor translation: 1.46516e+08; ln: 18.8026; share of dmu: -0.8101 eV
Factor rotation: 2.44900e+02; ln: 5.5009; share of dmu: -0.2370 eV
Factor vibration: 1.11941e+00; ln: 0.1128; share of dmu: -0.0049 eV
Factor spin: 3.00000e+00; ln: 1.0986; share of dmu: -0.0473 eV
Sum of logarithms: 25.5149
dmu, formula, 1000 K, 1 atm: -1.0994 eV
dmu in molar unit: -106.07 kJ/mol O
dmu, direct level sum: -1.1000 eV
Half of H(T)-H(0), levels: 0.1629 eV
Half of T*S, levels: 1.2628 eV
Entropy of O2, levels: 243.69 J/(mol K)
Entropy of O2, slope: 243.47 J/(mol K)
1 atm, 300 K: formula -0.2739 eV, levels -0.2740 eV
1 atm, 600 K: formula -0.6111 eV, levels -0.6114 eV
1 atm, 1000 K: formula -1.0994 eV, levels -1.1000 eV
1 atm, 1300 K: formula -1.4853 eV, levels -1.4863 eV
Low pressure: 1e-3 Torr = 0.13332 Pa
Pressure term at 1e-3 Torr: -0.5834 eV
dmu at 1000 K, 1e-3 Torr: -1.6828 eV
Vacancy factor vs dmu=0, 1 atm: 3.471e+05
Vacancy factor vs dmu=0, 1e-3 Torr: 3.026e+08
Mistake, spin omitted: +0.0473 eV
Mistake, symmetry number omitted: -0.0299 eV
Mistake, zero-point counted twice: +0.0482 eV
Bond 1% shorter: +0.866 meV
Frequency 2% higher: +0.225 meV
Anharmonicity and stretching: -0.613 meV
Reference moved to N=1 level: -0.175 meV
Fine structure (rough 4 cm^-1), at most: 0.25 meV
Singlet (rough 1.0 eV): -2.6e-04 meV
Non-ideal gas (rough 20 cm3/mol): +1.1e-02 meV
O-atom/O2 pressure ratio (rough bond 5.1 eV): 2e-10
Degeneracy p Lam^3/kT: 6.8e-09
Oxide: 3 lost modes (rough 50 meV) add to vacancy energy: +0.14 eV
```
